# Appendix: Error bound for a gridded source in Abbe integration

## Problem

An i-line projection system has wavelength $\lambda=$ 365 nm and image-side numerical aperture $\mathrm{NA}=$ 0.6. The pupil is ideal and in focus: its transmission is 1 inside the aperture and 0 outside. The source is uniform, spatially incoherent and fills the pupil, so the source disc and the pupil disc have equal radii. The imaging model is scalar.

The source is replaced by a square grid of points with normalised step $h=$ 0.1, in units of the pupil radius. The grid points lie at $((i+\tfrac12)h,\,(j+\tfrac12)h)$ with integers $i,j$. Each point inside the source has weight $h^2$, and the sum is divided by the analytic source area.

The mask is a thin binary grating with equal lines and spaces, transmission 0 and 1, and pitch $p=$ 500 nm at image scale.

1. Derive an upper bound for the error that the grid causes in a transmission cross coefficient (TCC).
2. Evaluate the TCC that couples the zeroth and first diffraction orders, its gridded value and its error bound.
3. Bound the resulting error of the aerial image, and compare the image contrast with and without the grid.
4. Find the step that guarantees a TCC error of at most 0.01, first for the coefficient of part 2 and then for all TCCs of this system.

## Conventions

Transverse spatial frequencies are referred to the image side, with the magnification and the image inversion removed. The pupil radius in frequency is

$$\nu_0=\frac{\mathrm{NA}}{\lambda}.$$

A frequency $\boldsymbol\nu$ has the normalised form $\mathbf q=\boldsymbol\nu/\nu_0$. The pupil function $P(\mathbf q)$ is then 1 for $|\mathbf q|\le 1$ and 0 elsewhere. The source $S$ is the same unit disc, with normalised area $A_S=\pi$. A source point $\mathbf q$ shifts the mask spectrum by $\mathbf q$, so that

$$T(\mathbf f_1,\mathbf f_2)=\frac1{A_S}\int_S P(\mathbf q+\mathbf f_1)\,P^*(\mathbf q+\mathbf f_2)\,d^2q .$$

With this normalisation $T(0,0)=1$, and a clear mask gives unit intensity. The subscript $h$ marks a quantity computed with the grid.

## Part 1: the bound

### From the TCC to a count of points

The integrand is 1 when $\mathbf q$ lies in three discs at once: the source, the unit disc centred at $-\mathbf f_1$ and the unit disc centred at $-\mathbf f_2$. Call their intersection $K$, its area $|K|$ and its perimeter $L$. An intersection of discs is convex. If $N$ grid points lie in $K$, then

$$T=\frac{|K|}{A_S},\qquad T_h=\frac{h^2N}{A_S},\qquad |T_h-T|=\frac{\bigl|h^2N-|K|\bigr|}{A_S}.$$

The task is therefore to compare the area of a convex region with a count of grid points.

Surround each grid point by a square cell of side $h$ centred on it. The cells tile the plane. Let $U$ be the union of the cells whose centres lie in $K$; its area is $h^2N$. No point of a cell is farther from the centre than half the diagonal,

$$r=\frac{h}{\sqrt2}.$$

### Upper estimate of the count

Every point of $U$ is within $r$ of a cell centre in $K$. Hence $U$ is contained in the region $K^+$ of all points within distance $r$ of $K$.

The area of $K^+$ follows from coordinates along the boundary. Let $s$ be arc length, $t$ the distance along the outward normal and $\kappa\ge0$ the boundary curvature. Outside a smooth arc the area element is $(1+\kappa t)\,ds\,dt$. At a corner where the tangent turns by an angle $\alpha_k$, a circular sector of area $\alpha_k r^2/2$ is added. Therefore

$$|K^+|=|K|+Lr+\frac{r^2}{2}\Bigl(\int\kappa\,ds+\sum_k\alpha_k\Bigr)=|K|+Lr+\pi r^2,$$

because the tangent turns by $2\pi$ in one circuit of a convex boundary. This is Steiner's formula, and it gives

$$h^2N\le |K|+Lr+\pi r^2 .$$

### Lower estimate of the count

Take a point of $K$ that is farther than $r$ from the boundary. The centre of its cell is at most $r$ away, so the segment between the two cannot cross the boundary. The centre lies in $K$, and the point belongs to $U$. The part of $K$ that $U$ can miss is thus the inner strip of points within $r$ of the boundary.

To bound the area of this strip, take a point in it at distance $t$ from its nearest boundary point. The disc of radius $t$ about the point lies in $K$. Such a disc cannot touch a corner whose interior angle is below $\pi$, so the nearest boundary point lies on a smooth arc. There the area element is $(1-\kappa t)\,ds\,dt$. The disc fits inside $K$, which requires $\kappa t\le1$, so the factor $1-\kappa t$ lies between 0 and 1. The strip has area at most $Lr$, and

$$h^2N\ge |K|-Lr .$$

### Result

The upper estimate allows the larger deviation. With $r=h/\sqrt2$ the two estimates combine to

$$\boxed{\;|T_h-T|\le\frac{1}{A_S}\left(\frac{hL}{\sqrt2}+\frac{\pi h^2}{2}\right)\;}$$

If $K$ is empty, no grid point is counted and the error is zero. If $K$ is a single point, then $L=0$ and at most one cell is counted; its area $h^2$ is below $\pi h^2/2$, so the bound holds here too.

The position of the grid relative to $K$ did not enter, so the bound holds for every offset of the grid. If the sample may sit anywhere in its cell instead of at the centre, the greatest distance $r$ becomes the full diagonal $\sqrt2\,h$. The same steps then give $(\sqrt2\,hL+2\pi h^2)/A_S$, which is no larger than the simpler two-sided strip estimate $(2\sqrt2\,hL+2\pi h^2)/A_S$.

### One bound for all TCCs

Every $K$ lies inside the source disc. Of two nested convex regions the inner one has a perimeter no larger than the outer one, by Cauchy's perimeter formula. Hence $L\le2\pi$, and with $A_S=\pi$

$$|T_h(\mathbf f_1,\mathbf f_2)-T(\mathbf f_1,\mathbf f_2)|\le\sqrt2\,h+\frac{h^2}{2}\qquad\text{for all }\mathbf f_1,\mathbf f_2 .$$

## Part 2: the coefficient between orders zero and one

### Frequencies

The pupil radius is $\nu_0=\mathrm{NA}/\lambda=$ 1.64 µm⁻¹. The grid step in physical frequency is $\delta=h\nu_0=$ 0.164 µm⁻¹. The grating frequency is $1/p=$ 2 µm⁻¹, which has the normalised value

$$f=\frac{1}{p\,\nu_0}=\frac{\lambda}{\mathrm{NA}\,p},$$

or $f=$ 1.217. Below, $T(mf,nf)$ denotes the TCC for frequencies $mf$ and $nf$ along the grating direction $q_x$.

### Area and perimeter of the overlap

For $T(f,0)$ the source and the unshifted pupil coincide. The region $K$ is the lens common to two unit discs with centres a distance $f$ apart. Each arc of the lens subtends the angle $2\arccos(f/2)$ at the centre of its disc. Two circular segments make up the area, so

$$L=4\arccos\frac f2,\qquad |K|=2\arccos\frac f2-\frac f2\sqrt{4-f^2}.$$

The values are $L=$ 3.667 and $|K|=$ 0.8680. In physical units the perimeter is $L\nu_0=$ 6.03 µm⁻¹, the overlap area is $|K|\nu_0^2=$ 2.35 µm⁻² and the source area is $\pi\nu_0^2=$ 8.49 µm⁻². The ratio of the two areas is

$T(f,0)=$ 0.2763.

### Counting the grid points

A row at height $q_y$ crosses the source between $q_x=-w$ and $q_x=w$, with $w=\sqrt{1-q_y^2}$. It crosses the lens between $-w$ and $w-f$. Counting the half-integer multiples of $h$ in these intervals gives, for source and lens,

$$n_S=2\left\lfloor\frac wh+\frac12\right\rfloor,\qquad n_K=\max\left\{0,\ \left\lfloor\frac wh+\frac12\right\rfloor+\left\lfloor\frac{w-f}h+\frac12\right\rfloor\right\}.$$

The rows with positive $q_y$ are:

| $q_y$ | $w$ | $n_S$ | $n_K$ |
|---|---|---|---|
| 0.05 | 0.9987 | 20 | 8 |
| 0.15 | 0.9887 | 20 | 8 |
| 0.25 | 0.9682 | 20 | 8 |
| 0.35 | 0.9367 | 18 | 6 |
| 0.45 | 0.8930 | 18 | 6 |
| 0.55 | 0.8352 | 16 | 4 |
| 0.65 | 0.7599 | 16 | 3 |
| 0.75 | 0.6614 | 14 | 1 |
| 0.85 | 0.5268 | 10 | 0 |
| 0.95 | 0.3122 | 6 | 0 |

The rows with negative $q_y$ repeat these counts. The source therefore holds 316 points and the lens 88. Multiplication by $h^2/\pi$ gives

- $T_h(0,0)=$ 1.006, where the integral gives 1;
- $T_h(f,0)=$ 0.2801, where the integral gives 0.2763.

### The bound in numbers

In physical units the bound for $T(f,0)$ reads

$$B_1=\frac{1}{\pi\nu_0^2}\left(\frac{\delta\,(L\nu_0)}{\sqrt2}+\frac{\pi\delta^2}{2}\right).$$

The first term in the bracket is 0.701 µm⁻² and the second is 0.0424 µm⁻². Division by the source area gives $B_1=$ 0.0875. The actual error is 0.0038, which respects the bound.

For $T(0,0)$ the region $K$ is the whole source, with $L=2\pi$. The bound is $B_0=\sqrt2\,h+h^2/2=$ 0.146, and the actual error is 0.0059. The value $B_0$ also bounds the error of every other TCC of this system.

## Part 3: the aerial image

### Orders that contribute

Place $x=0$ at the centre of a clear space. The Fourier coefficients of the mask are $a_0=1/2$ and $a_m=\sin(\pi m/2)/(\pi m)$ for $m\neq0$. Thus $a_{\pm1}=1/\pi$, and the other even orders vanish. The image is

$$I(x)=\sum_{m,n}a_m a_n\,T(mf,nf)\,e^{2\pi i(m-n)x/p}.$$

Two facts shorten the sum. Since $3f>2$, the pupil disc shifted by an order with $|m|\ge3$ does not meet the source, and these orders drop out. Since $f>1$, the discs centred at $f$ and $-f$ do not meet, and $T(f,-f)=0$. The same regions are empty for the grid, so both statements hold for $T_h$ as well.

The coefficients $T(\pm f,0)$, $T(0,\pm f)$, $T(f,f)$ and $T(-f,-f)$ all belong to the lens or to its mirror image. The grid has the same mirror symmetry, so they are equal to each other in both calculations. With $T_0=T(0,0)$ and $T_1=T(f,0)$ the image becomes

$$I(x)=\frac{T_0}{4}+\frac{2T_1}{\pi^2}+\frac{2T_1}{\pi}\cos\frac{2\pi x}{p}.$$

### Error of the intensity

The gridded image has the same form, with $T_{0,h}$ and $T_{1,h}$. Subtraction and the triangle inequality give, at every $x$,

$$|I_h(x)-I(x)|\le\frac{B_0}{4}+\left(\frac{2}{\pi^2}+\frac2\pi\right)B_1 .$$

The right-hand side is 0.110 in units of the clear-field intensity. At the centre of the space the integral gives $I(0)=$ 0.4819 and the grid gives $I_h(0)=$ 0.4866. Their difference is 0.0047, within the bound.

### Contrast

The contrast $C=(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$ is the amplitude of the cosine divided by the mean intensity:

$$C=\frac{2T_1/\pi}{T_0/4+2T_1/\pi^2}.$$

The integral gives $C=$ 0.5749, and the grid gives $C_h=$ 0.5786. A common factor in $T_0$ and $T_1$ cancels in this ratio. The contrast is therefore the same whether the sum is divided by the analytic source area or by the summed weight $h^2N_S$ of the $N_S$ source points.

## Part 4: the step for a prescribed error

Let $\varepsilon=$ 0.01 be the permitted TCC error. Setting the bound for $T(f,0)$ equal to $\varepsilon$ gives the quadratic equation

$$\frac{\pi h^2}{2}+\frac{Lh}{\sqrt2}-\pi\varepsilon=0,$$

whose positive root is

$$h_1=\frac1\pi\left(\sqrt{\frac{L^2}{2}+2\pi^2\varepsilon}-\frac{L}{\sqrt2}\right).$$

Its value is $h_1=$ 0.0120, or a frequency step $h_1\nu_0=$ 0.0198 µm⁻¹. The bound increases with $h$, so every smaller step satisfies the requirement too.

For all TCCs together the condition is $\sqrt2\,h+h^2/2\le\varepsilon$. It gives

$$h_{\mathrm{all}}=\sqrt{2+2\varepsilon}-\sqrt2,$$

which is 0.00705, or 0.0116 µm⁻¹. These steps are sufficient for the guarantee. They are not necessary for a small error at one particular frequency: the step $h=$ 0.1 already gives $T(f,0)$ with an error below $\varepsilon$, although its guaranteed bound $B_1$ exceeds $\varepsilon$.